# Terrace Width and Step Speed on a Miscut Growing Surface: verification in Python

```python
# Result under test: a surface miscut by angle alpha with steps of height h
# has terraces L = h/tan(alpha), and a steady, evenly spaced step train under
# flux F (monolayers/s) moves at v = F*L if nothing desorbs and no islands form.
# Symbols: D adatom diffusion coefficient, n adatom coverage (per site),
# tau adatom lifetime before desorption, x_s = sqrt(D*tau), a site spacing,
# gamma total hop rate of an adatom, E_b bond energy between two adatoms.
import numpy as np
from scipy.constants import k, e
from scipy.integrate import solve_bvp
from scipy.optimize import brentq

height = 0.2          # nm
miscut = 0.5          # degree
flux = 0.1            # monolayers per second


def terrace_width(step_height, angle_degree):
    return step_height / np.tan(np.radians(angle_degree))


L = terrace_width(height, miscut)
v = flux * L

# Test: build a staircase and measure its mean slope by a straight-line fit.
x = np.linspace(0, 2000 * L, 400001)
stairs = height * np.floor(x / L)
fitted_angle = np.degrees(np.arctan(np.polyfit(x, stairs, 1)[0]))
# The finite staircase shifts the fitted slope by less than one part in 1000.
assert abs(fitted_angle / miscut - 1) < 1e-3


# Test: moving step with unequal attachment rates on its two sides.
# The speed is an unknown of the boundary-value problem (reduced units, D = 1).
def moving_step_speed(width, rate, k_low, k_up, n_eq):
    def equations(x, y, p):
        return np.vstack([y[1], -p[0] * y[1] - rate])

    def boundary(y0, y1, p):
        from_lower = k_low * (y0[0] - n_eq)
        from_upper = k_up * (y1[0] - n_eq)
        return np.array([y0[1] + p[0] * y0[0] - from_lower,
                         -y1[1] - p[0] * y1[0] - from_upper,
                         p[0] - from_lower - from_upper])

    grid = np.linspace(0, width, 41)
    guess = np.vstack([np.full(41, 0.3), np.zeros(41)])
    sol = solve_bvp(equations, boundary, grid, guess, p=[0.8 * rate * width],
                    tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.p[0]


for k_low, k_up in [(3.0, 0.4), (0.5, 5.0), (2.0, 2.0)]:
    speed = moving_step_speed(1.3, 0.5, k_low, k_up, 0.1)
    assert abs(speed / (0.5 * 1.3) - 1) < 1e-5


# Test: speed with desorption, from the slopes of a numerical solution.
def desorbing_speed(width, rate, x_s, n_eq):
    def equations(x, y):
        return np.vstack([y[1], y[0] / x_s**2 - rate])

    def boundary(y0, y1):
        return np.array([y0[0] - n_eq, y1[0] - n_eq])

    grid = np.linspace(0, width, 41)
    sol = solve_bvp(equations, boundary, grid, np.zeros((2, 41)),
                    tol=1e-9, max_nodes=50000)
    assert sol.success
    return sol.y[1, 0] - sol.y[1, -1]


for width, x_s, n_eq in [(1.0, 0.3, 0.02), (1.0, 1.0, 0.2), (2.0, 0.7, 0.0)]:
    formula = 2 * (1 - n_eq / x_s**2) * x_s * np.tanh(width / (2 * x_s))
    assert abs(desorbing_speed(width, 1.0, x_s, n_eq) / formula - 1) < 1e-5
small_loss = 1 - desorbing_speed(1.0, 1.0, 5.0, 0.0)
# The next term of the series is 0.4 percent of the loss at this width.
assert abs(small_loss / (1 / (12 * 5.0**2)) - 1) < 0.01

# Test: coverage profile and its averages from hopping balance on a lattice.
sites = 400
hop_test, flux_test = 7.0, 1e-5
balance = (np.diag(np.full(sites, -2.0)) + np.diag(np.ones(sites - 1), 1)
           + np.diag(np.ones(sites - 1), -1)) * hop_test / 4
profile = np.linalg.solve(balance, -flux_test * np.ones(sites))
position = np.arange(1, sites + 1)
width_test = sites + 1
D_test = hop_test / 4                     # site spacing is 1 here
parabola = flux_test * position * (width_test - position) / (2 * D_test)
assert np.allclose(profile, parabola, rtol=1e-8)
scale = flux_test * width_test**2 / D_test
# Sums over sites differ from integrals by terms of order 1/sites^2.
assert abs(profile.sum() / width_test / (scale / 12) - 1) < 1e-3
assert abs((profile**3).sum() / width_test / (scale**3 / 1120) - 1) < 1e-3
assert abs(profile.max() / (scale / 8) - 1) < 1e-3

# Test: two adatoms on a periodic lattice, followed by their separation.
# A bonded pair breaks with its hop rates reduced by the factor w.
moves = [(1, 0), (-1, 0), (0, 1), (0, -1)]
side, w = 9, 0.05
states = [(i, j) for i in range(side) for j in range(side) if (i, j) != (0, 0)]
index = {s: m for m, s in enumerate(states)}
bonded = {(i % side, j % side) for i, j in moves}
generator = np.zeros((len(states), len(states)))
for s in states:
    for dx, dy in moves:
        t = ((s[0] + dx) % side, (s[1] + dy) % side)
        if t in index:
            rate = w if s in bonded else 1.0
            generator[index[t], index[s]] += rate
            generator[index[s], index[s]] -= rate
generator[-1, :] = 1.0
source = np.zeros(len(states))
source[-1] = 1.0
stationary = np.linalg.solve(generator, source)
bonded_weight = sum(stationary[index[s]] for s in bonded)
pair_factor = 0.5 * bonded_weight / stationary[index[(4, 4)]] * w
# Half of the ordered pairs: dimers per site = pair_factor * n^2 / w.
assert abs(pair_factor - 2) < 1e-9


# Count lattice paths by which an outside adatom can reach a cluster's edge.
def inward_paths(cluster):
    edge = {(i + dx, j + dy) for i, j in cluster for dx, dy in moves} - cluster
    return sum((i + dx, j + dy) not in edge | cluster
               for i, j in edge for dx, dy in moves)


dimer_paths = inward_paths({(0, 0), (1, 0)})
assert dimer_paths == 14

# Round model parameters, not fitted to a real silicon surface.
# E_b implies a cost of 2*E_b = 2 eV to move an atom from a kink to the terrace.
# On reconstructed silicon this cost can be much lower. Below about 1.4 eV, n_eq
# exceeds n_peak at 1000 K, and the coverage and trimer estimates fail.
# Both estimates also assume that steps absorb every adatom that reaches them.
# Slower incorporation would raise the coverage and the trimer count.
T = 1000.0            # K
a = 0.3               # nm
attempt = 1e13        # per second
E_hop = 0.7           # eV
E_b = 1.0             # eV
E_des = 2.6           # eV


def thermal(T):
    return k * T / e


def hop_rate(T):
    return attempt * np.exp(-E_hop / thermal(T))


def diffusion(T):
    return a**2 * hop_rate(T) / 4


def trimers_per_patch(T):
    # Trimers formed on an L by L patch while one monolayer is deposited.
    mean_cube = (flux * L**2 / diffusion(T))**3 / 1120
    per_site = (dimer_paths / 4 * pair_factor * hop_rate(T) * mean_cube
                * np.exp(E_b / thermal(T)))
    return per_site * (L / a)**2 / flux


def breakup_over_growth(T):
    # Six outward hops break a dimer; growth is taken at the peak coverage.
    peak = flux * L**2 / (8 * diffusion(T))
    return 6 / 4 * np.exp(-E_b / thermal(T)) / (dimer_paths / 4 * peak)


D = diffusion(T)
tau = np.exp(E_des / thermal(T)) / attempt
x_s = np.sqrt(D * tau)
n_eq = np.exp(-2 * E_b / thermal(T))
n_peak = flux * L**2 / (8 * D)
desorption_loss = L**2 / (12 * x_s**2)
sublimation_loss = n_eq / (tau * flux)
peclet = v * L / D
T_limit = brentq(lambda t: trimers_per_patch(t) - 1, 600, 1200)

# With absorbing steps, desorption, step motion and trimer formation are small.
# A low trimer count is sufficient for step flow here, not necessary, because
# most trimers break up again.
assert round(L) == 23 and round(v, 1) == 2.3
assert max(desorption_loss, sublimation_loss, peclet) < 1e-3
assert n_eq < 0.01 * n_peak
assert trimers_per_patch(T) < 0.2 and T_limit < T
assert breakup_over_growth(T) > 10 and breakup_over_growth(T_limit) > 3

print(f"miscut angle: {miscut} degree")
print(f"tangent of miscut: {np.tan(np.radians(miscut)):.6f}")
print(f"step height: {height} nm")
print(f"flux: {flux} monolayers/s")
print(f"terrace width: {L:.2f} nm = {10 * L:.1f} angstrom")
print(f"step speed: {v:.3f} nm/s = {10 * v:.2f} angstrom/s")
print(f"time to advance one terrace: {L / v:.1f} s")
print(f"vertical growth rate: {flux * height:.3f} nm/s")
print(f"angle from staircase fit: {fitted_angle:.5f} degree")
for angle in (0.4, 0.6):
    width = terrace_width(height, angle)
    print(f"miscut {angle} degree: width {width:.1f} nm, "
          f"speed {flux * width:.2f} nm/s")
a_si = 0.54           # nm, rough lattice constant of silicon
for face, h_si in (("Si(001)", a_si / 4), ("Si(111)", a_si / np.sqrt(3))):
    print(f"{face} rough step: {h_si:.2f} nm, "
          f"terrace {terrace_width(h_si, miscut):.0f} nm")
print(f"temperature: {T:.0f} K")
print(f"thermal energy: {thermal(T):.5f} eV")
print(f"site spacing: {a} nm")
print(f"attempt rate: {attempt:.0e} per s")
print(f"hop barrier: {E_hop} eV")
print(f"bond energy: {E_b} eV")
print(f"adatom desorption energy: {E_des} eV")
print(f"hop rate: {hop_rate(T):.3e} per s")
print(f"diffusion coefficient: {D:.3e} nm^2/s")
print(f"peak adatom coverage: {n_peak:.2e} per site")
print(f"equilibrium adatom coverage: {n_eq:.2e} per site")
print(f"adatom lifetime before desorption: {tau:.2f} s")
print(f"desorption length x_s: {x_s:.0f} nm")
print(f"fractional speed loss, desorption: {desorption_loss:.1e}")
print(f"fractional speed loss, sublimation: {sublimation_loss:.1e}")
print(f"step motion parameter v L/D: {peclet:.1e}")
print(f"inward paths to a dimer: {dimer_paths}")
print(f"trimers per L x L patch per monolayer: {trimers_per_patch(T):.3f}")
print(f"dimer breakup/growth ratio: {breakup_over_growth(T):.0f}")
print(f"temperature for one trimer per patch: {T_limit:.0f} K")
print(f"breakup/growth ratio there: {breakup_over_growth(T_limit):.1f}")
print("all tests passed")
```

Running it gives:

```
miscut angle: 0.5 degree
tangent of miscut: 0.008727
step height: 0.2 nm
flux: 0.1 monolayers/s
terrace width: 22.92 nm = 229.2 angstrom
step speed: 2.292 nm/s = 22.92 angstrom/s
time to advance one terrace: 10.0 s
vertical growth rate: 0.020 nm/s
angle from staircase fit: 0.50000 degree
miscut 0.4 degree: width 28.6 nm, speed 2.86 nm/s
miscut 0.6 degree: width 19.1 nm, speed 1.91 nm/s
Si(001) rough step: 0.14 nm, terrace 15 nm
Si(111) rough step: 0.31 nm, terrace 36 nm
temperature: 1000 K
thermal energy: 0.08617 eV
site spacing: 0.3 nm
attempt rate: 1e+13 per s
hop barrier: 0.7 eV
bond energy: 1.0 eV
adatom desorption energy: 2.6 eV
hop rate: 2.966e+09 per s
diffusion coefficient: 6.673e+07 nm^2/s
peak adatom coverage: 9.84e-08 per site
equilibrium adatom coverage: 8.33e-11 per site
adatom lifetime before desorption: 1.27 s
desorption length x_s: 9202 nm
fractional speed loss, desorption: 5.2e-07
fractional speed loss, sublimation: 6.6e-10
step motion parameter v L/D: 7.9e-07
inward paths to a dimer: 14
trimers per L x L patch per monolayer: 0.058
dimer breakup/growth ratio: 40
temperature for one trimer per patch: 907 K
breakup/growth ratio there: 5.3
all tests passed
```
